**Symmetry filtering against Julliere's formula in a lattice tunnel junction**

The program shows that the tunnelling magnetoresistance, TMR $=(G_P-G_{AP})/G_{AP}$, is not fixed by the bulk density-of-states polarization $P$ of the electrodes. It first finds the decay constants $\kappa$ by symmetry in a barrier uniform along its normal, and asserts that they match the plane-wave formula when the barrier is flat and that $\Delta_1$ decays slowest in three corrugated cases. It then treats a junction with an $s$ and an $xy$ orbital per site, where $q$ is the decay per layer, $N$ the number of barrier layers, and $A=2\,\mathrm{Im}\,r$ the interface factor built from the reflection amplitude $r$ of evanescent waves. Densities of states are asserted against direct counting of band energies, and the transmission against a dense matrix with independently built electrodes. Further assertions cover the factorized thick-barrier transmission, the decay constants at $\mathbf k=0$ and the thick-barrier laws for both barriers. In the output, $P=-0.054$, uncertain by about 0.003 because of band-edge singularities on the $\mathbf k$ grid, gives a Julliere value of about 0.006, while the same electrodes with eight barrier layers give a TMR of 150 or 0.35, depending on which orbital the barrier passes. When the minority $s$ band is lowered to cross the Fermi level, the value of 150 falls to 0.008.

## Check in Python

```python
"""
Result under test: tunnelling magnetoresistance (TMR) is not fixed by the bulk
density-of-states polarization P of the electrodes. The barrier selects states
by symmetry, so identical electrodes give very different TMR with different barriers.

TMR = (G_P - G_AP) / G_AP; Julliere's value is 2 P^2 / (1 - P^2).
Part 1: decay constants kappa at k = 0 in a barrier uniform along z, by C4v symmetry.
Part 2: lattice junction with two orbitals per site, s (Delta1) and xy (Delta2'),
mixed in the electrodes by v sin(kx) sin(ky). Energies in eV from the Fermi level.
hop = magnitudes of the layer-to-layer hopping (its sign is negative);
q = decay per layer of an amplitude; N = number of barrier layers;
A = 2 Im r, with r the reflection amplitude of evanescent barrier waves.
"""
import numpy as np
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

# ---------------- Part 1: symmetry and decay in a z-uniform barrier ----------------
cell = 3.0          # angstrom
height = 4.0        # eV, mean barrier height above the Fermi level
n = 15
a_au = cell / BOHR
waves = np.fft.fftfreq(n) * n * 2 * np.pi / a_au
fourier = np.fft.fft(np.eye(n)) / np.sqrt(n)
kin1 = (fourier.conj().T @ np.diag(waves**2 / 2) @ fourier).real
kinetic = np.kron(kin1, np.eye(n)) + np.kron(np.eye(n), kin1)
ix, iy = [m.ravel() for m in np.meshgrid(range(n), range(n), indexing="ij")]

# characters in the order: identity, C2, C4, axis mirrors, diagonal mirrors
CHARACTERS = {"Delta1": (1, 1, 1, 1, 1), "Delta5": (2, -2, 0, 0, 0),
              "Delta2": (1, 1, -1, 1, -1), "Delta2'": (1, 1, -1, -1, 1),
              "Delta1'": (1, 1, 1, -1, -1)}
operations = []
for s1 in (1, -1):
    for s2 in (1, -1):
        operations.append(np.array([[s1, 0], [0, s2]]))
        operations.append(np.array([[0, s1], [s2, 0]]))


def symmetry_class(op):
    if round(np.linalg.det(op)) == 1:
        return {2: 0, -2: 1, 0: 2}[int(np.trace(op))]
    return 3 if op[0, 0] != 0 else 4


def projector(chars):
    total = np.zeros((n * n, n * n))
    for op in operations:
        jx = (op[0, 0] * ix + op[0, 1] * iy) % n
        jy = (op[1, 0] * ix + op[1, 1] * iy) % n
        total[jx * n + jy, ix * n + iy] += chars[symmetry_class(op)]
    return total * chars[0] / 8


projectors = {name: projector(ch) for name, ch in CHARACTERS.items()}


def decay_constants(w1, w2):
    """kappa in 1/angstrom; corrugation w1(cos gx + cos gy) + w2 cos gx cos gy in eV."""
    cx, cy = np.cos(2 * np.pi * ix / n), np.cos(2 * np.pi * iy / n)
    ham = kinetic + np.diag((w1 * (cx + cy) + w2 * cx * cy) / HARTREE)
    result = {}
    for name, proj in projectors.items():
        lowest = np.linalg.eigvalsh(ham + 1e3 * (np.eye(n * n) - proj))[0]
        result[name] = np.sqrt(2 * (height / HARTREE + lowest)) / BOHR
    ground = np.linalg.eigh(ham)[1][:, 0]
    return result, ground


kappa_flat, _ = decay_constants(0.0, 0.0)
star_length_sq = {"Delta1": 0, "Delta5": 1, "Delta2": 1, "Delta2'": 2, "Delta1'": 5}
for name, m2 in star_length_sq.items():
    formula = np.sqrt(2 * height / HARTREE + m2 * (2 * np.pi / a_au)**2) / BOHR
    assert abs(kappa_flat[name] - formula) < 1e-7
corrugation = (4.0, 0.0)
for w in (corrugation, (-4.0, 2.0), (6.0, -3.0)):
    kap, ground = decay_constants(*w)
    assert min(kap, key=kap.get) == "Delta1"
    assert np.all(ground > 0) or np.all(ground < 0)
kappa_corr, _ = decay_constants(*corrugation)

# ---------------- Part 2: lattice junction ----------------
hop = np.array([1.0, 0.4])       # s and xy hopping between layers, eV
plane = np.array([1.0, 0.1])     # s and xy hopping inside a layer, eV
mixing = 1.0                     # v, eV
spacing = 2.0                    # angstrom between layers
MAJ, MIN = (4.5, -0.2), (6.5, 0.6)       # site energies (s, xy), eV
MIN_CONTROL = (5.0, 0.6)                 # minority s band lowered to cross E_F
BARRIER_S, BARRIER_XY = (7.0, 3.0), (12.0, 1.6)
hop2 = np.outer(hop, hop)


def layer(kx, ky, site, v):
    c = np.cos(kx) + np.cos(ky)
    h = np.zeros(np.shape(kx) + (2, 2))
    h[..., 0, 0] = site[0] - 2 * plane[0] * c
    h[..., 1, 1] = site[1] - 2 * plane[1] * c
    h[..., 0, 1] = h[..., 1, 0] = v * np.sin(kx) * np.sin(ky)
    return h


def self_energy(h):
    """Retarded self-energy of a semi-infinite electrode at the Fermi level."""
    scale = np.sqrt(hop2)
    mu, u = np.linalg.eigh(h / scale)
    root = np.sqrt(np.abs(mu**2 / 4 - 1))
    lam = np.where(np.abs(mu) < 2, mu / 2 + 1j * root, mu / 2 - np.sign(mu) * root)
    return -scale * ((u * lam[..., None, :]) @ np.swapaxes(u, -1, -2))


def transmission(sig_l, sig_r, hb, layers):
    """Landauer transmission through at least two barrier layers."""
    g = np.linalg.inv(-hb - sig_l)
    full = g
    for j in range(2, layers + 1):
        m = -hb - hop2 * g
        if j == layers:
            m = m - sig_r
        g = np.linalg.inv(m)
        full = g @ (-hop[:, None] * full)
    inner = (-2 * sig_r.imag) @ full @ (-2 * sig_l.imag)
    return np.sum(inner * full.conj(), axis=(-1, -2)).real


def midpoint_grid(points, top=np.pi):
    k = (np.arange(points) + 0.5) * top / points
    return [m.ravel() for m in np.meshgrid(k, k, indexing="ij")]


def conductances(grid, maj, mino, barrier, layers):
    """k-averaged G_P and G_AP in units of e^2/h per surface cell."""
    up = self_energy(layer(*grid, maj, mixing))
    dn = self_energy(layer(*grid, mino, mixing))
    hb = layer(*grid, barrier, 0.0)
    g_p = np.mean(transmission(up, up, hb, layers) + transmission(dn, dn, hb, layers))
    return g_p, 2 * np.mean(transmission(up, dn, hb, layers))


def tmr(pair):
    return (pair[0] - pair[1]) / pair[1]


def dos_green(site):
    h = layer(*midpoint_grid(400), site, mixing)
    g = np.linalg.inv(-h - 2 * self_energy(h))
    return -np.mean(np.trace(g, axis1=-2, axis2=-1).imag) / np.pi


def dos_count(site, half_window=0.04):
    kx, ky = midpoint_grid(120)
    h = layer(kx, ky, site, mixing)
    kz = (np.arange(240) + 0.5) * np.pi / 240
    count = 0
    for c in np.cos(kz):
        e1 = h[:, 0, 0] - 2 * hop[0] * c
        e2 = h[:, 1, 1] - 2 * hop[1] * c
        split = np.sqrt((e1 - e2)**2 / 4 + h[:, 0, 1]**2)
        for e in ((e1 + e2) / 2 + split, (e1 + e2) / 2 - split):
            count += np.count_nonzero(np.abs(e) < half_window)
    return count / (kx.size * kz.size * 2 * half_window)


def interface_factor(k, site, barrier, channel):
    """A = 2 Im r for barrier waves of one orbital channel."""
    sig = self_energy(layer(k[0], k[1], site, mixing))
    eb = np.diag(layer(k[0], k[1], barrier, 0.0))
    lam = np.exp(-np.arccosh(eb / (2 * hop)))
    t = -np.diag(hop)
    r = np.linalg.solve(t - sig * lam, sig / lam - t)
    return 2 * r[channel, channel].imag


def decay_per_layer(k, barrier):
    return np.arccosh(np.diag(layer(k[0], k[1], barrier, 0.0)) / (2 * hop))


# densities of states: Green function against direct counting of band energies
# (4 percent: finite counting window and integrable band-edge singularities)
dos = {name: dos_green(s) for name, s in
       (("maj", MAJ), ("min", MIN), ("control", MIN_CONTROL))}
for name, s in (("maj", MAJ), ("min", MIN), ("control", MIN_CONTROL)):
    assert abs(dos_count(s) / dos[name] - 1) < 0.04
P = (dos["maj"] - dos["min"]) / (dos["maj"] + dos["min"])
P_control = (dos["maj"] - dos["control"]) / (dos["maj"] + dos["control"])
julliere = 2 * P**2 / (1 - P**2)


# transmission against a dense matrix with electrodes built by decimation
def decimated_self_energy(h, eta=1e-6):
    z = 1j * eta * np.eye(2)
    a = b = -np.diag(hop).astype(complex)
    surface, bulk = h.astype(complex), h.astype(complex)
    for _ in range(40):
        g = np.linalg.inv(z - bulk)
        surface = surface + a @ g @ b
        bulk = bulk + a @ g @ b + b @ g @ a
        a, b = a @ g @ a, b @ g @ b
    return hop2 * np.linalg.inv(z - surface)


k_test = (0.5, 0.8)
hb_test = layer(*k_test, BARRIER_S, 0.0)
sl = decimated_self_energy(layer(*k_test, MAJ, mixing))
sr = decimated_self_energy(layer(*k_test, MIN, mixing))
size = 5
chain = np.eye(size, k=1) + np.eye(size, k=-1)
dense = -np.kron(np.eye(size), hb_test) + np.kron(chain, np.diag(hop)) + 0j
dense[:2, :2] -= sl
dense[-2:, -2:] -= sr
corner = np.linalg.inv(dense)[-2:, :2]
gam_l, gam_r = 1j * (sl - sl.conj().T), 1j * (sr - sr.conj().T)
t_dense = np.trace(gam_r @ corner @ gam_l @ corner.conj().T).real
t_fast = transmission(self_energy(layer(*k_test, MAJ, mixing)),
                      self_energy(layer(*k_test, MIN, mixing)), hb_test, size)
assert abs(t_fast / t_dense - 1) < 1e-3

# thick-barrier factorization, both barriers and all spin pairs, at a general k
for barrier, channel in ((BARRIER_S, 0), (BARRIER_XY, 1)):
    hb = layer(*k_test, barrier, 0.0)
    q = decay_per_layer(k_test, barrier)[channel]
    for left, right in ((MAJ, MAJ), (MIN, MIN), (MAJ, MIN)):
        exact = transmission(self_energy(layer(*k_test, left, mixing)),
                             self_energy(layer(*k_test, right, mixing)), hb, 24)
        product = (interface_factor(k_test, left, barrier, channel)
                   * interface_factor(k_test, right, barrier, channel))
        assert abs(exact / (product * np.exp(-2 * q * 25)) - 1) < 1e-3

# k = 0: the antiparallel current has only the xy path, the parallel one has s
gamma = (0.0, 0.0)
up0 = self_energy(layer(*gamma, MAJ, mixing))
dn0 = self_energy(layer(*gamma, MIN, mixing))
hb0 = layer(*gamma, BARRIER_S, 0.0)
q_s, q_xy = decay_per_layer(gamma, BARRIER_S)
r_s, r_xy = decay_per_layer(gamma, BARRIER_XY)
t_par = {m: transmission(up0, up0, hb0, m) for m in (8, 10, 12)}
t_anti = {m: transmission(up0, dn0, hb0, m) for m in (8, 10, 12)}
assert abs(np.log(t_par[10] / t_par[12]) / 4 - q_s) < 1e-3
assert abs(np.log(t_anti[10] / t_anti[12]) / 4 - q_xy) < 1e-3

# same electrodes, two barriers, several thicknesses
grid = midpoint_grid(120)
thicknesses = (4, 6, 8, 10)
pairs_s = {m: conductances(grid, MAJ, MIN, BARRIER_S, m) for m in thicknesses}
pairs_xy = {m: conductances(grid, MAJ, MIN, BARRIER_XY, m) for m in thicknesses}
coarse = midpoint_grid(90)
for barrier, pairs in ((BARRIER_S, pairs_s), (BARRIER_XY, pairs_xy)):
    check = tmr(conductances(coarse, MAJ, MIN, barrier, 8))
    assert abs(check / tmr(pairs[8]) - 1) < 0.03
assert tmr(pairs_s[8]) > 20 * julliere
assert tmr(pairs_s[8]) > 10 * tmr(pairs_xy[8])

# control: give the minority spin an s band at the Fermi level
tmr_control = tmr(conductances(grid, MAJ, MIN_CONTROL, BARRIER_S, 8))
assert tmr_control < 0.05 * tmr(pairs_s[8])

# thick-barrier laws; only small k matters there, so a small zone suffices
small = midpoint_grid(30, 1.0)
A_up_s = interface_factor(gamma, MAJ, BARRIER_S, 0)
A_dn_s = interface_factor(gamma, MIN, BARRIER_S, 0)
A_up_xy = interface_factor(gamma, MAJ, BARRIER_XY, 1)
A_dn_xy = interface_factor(gamma, MIN, BARRIER_XY, 1)
assert abs(A_dn_s) < 1e-12
k0 = 0.01
C = interface_factor((k0, k0), MIN, BARRIER_S, 0) / k0**4
ratio, law = {}, {}
for m in (100, 200):
    g_p, g_ap = conductances(small, MAJ, MIN, BARRIER_S, m)
    ratio[m] = g_ap / g_p
    law[m] = C / (2 * A_up_s) * (np.sinh(q_s) / (m + 1))**2
deviation = {m: abs(ratio[m] / law[m] - 1) for m in ratio}
assert deviation[200] < deviation[100] and deviation[200] < 0.15
exponent = np.log(ratio[200] / ratio[100]) / np.log(201 / 101)
assert abs(exponent + 2) < 0.12
P_eff_s = (A_up_s - A_dn_s) / (A_up_s + A_dn_s)
P_eff_xy = (A_up_xy - A_dn_xy) / (A_up_xy + A_dn_xy)
limit_xy = 2 * P_eff_xy**2 / (1 - P_eff_xy**2)
thick_xy = tmr(conductances(small, MAJ, MIN, BARRIER_XY, 200))
assert abs(thick_xy / limit_xy - 1) < 0.1

# ---------------- printed numbers ----------------
print(f"z-uniform barrier: height {height:.1f} eV, cell {cell:.1f} angstrom")
for name in CHARACTERS:
    print(f"kappa {name}: flat {kappa_flat[name]:.3f}, corrugated "
          f"{kappa_corr[name]:.3f} 1/angstrom")
print(f"corrugation amplitude w1 = {corrugation[0]:.1f} eV")
print(f"layer-to-layer hopping s, xy: {hop[0]:.1f}, {hop[1]:.1f} eV")
print(f"in-plane hopping s, xy: {plane[0]:.1f}, {plane[1]:.1f} eV")
print(f"mixing v: {mixing:.1f} eV; layer spacing {spacing:.1f} angstrom")
for label, s in (("majority", MAJ), ("minority", MIN), ("control minority", MIN_CONTROL),
                 ("s-passing barrier", BARRIER_S), ("xy-passing barrier", BARRIER_XY)):
    print(f"site energies s, xy, {label}: {s[0]:.1f}, {s[1]:.1f} eV")
print(f"DOS majority {dos['maj']:.3f}, minority {dos['min']:.3f} states/eV/cell")
print(f"DOS polarization P = {P:.3f}; Julliere TMR = {julliere:.5f} (ratio)")
print(f"s-passing barrier, k=0: q_s {q_s:.3f}, q_xy {q_xy:.3f} per layer")
print(f"  the same as kappa: {q_s/spacing:.3f}, {q_xy/spacing:.3f} 1/angstrom")
print(f"xy-passing barrier, k=0: q_s {r_s:.3f}, q_xy {r_xy:.3f} per layer")
print(f"k=0, s-passing, N=8: T majority-majority {t_par[8]:.3e}")
print(f"k=0, s-passing, N=8: T majority-minority {t_anti[8]:.3e}")
for m in thicknesses:
    print(f"N={m} s-passing: G_P {pairs_s[m][0]:.3e}, G_AP {pairs_s[m][1]:.3e} "
          f"e^2/h per cell, TMR {tmr(pairs_s[m]):.4g}")
for m in thicknesses:
    print(f"N={m} xy-passing: G_P {pairs_xy[m][0]:.3e}, G_AP {pairs_xy[m][1]:.3e} "
          f"e^2/h per cell, TMR {tmr(pairs_xy[m]):.3f}")
print(f"control, N=8 s-passing: P {P_control:.3f}, TMR {tmr_control:.3f}")
print(f"A at k=0, s channel: majority {A_up_s:.3f}, minority {abs(A_dn_s):.3f}")
print(f"A at k=0, xy channel: majority {A_up_xy:.3f}, minority {A_dn_xy:.3f}")
print(f"effective polarization: s {P_eff_s:.3f}, xy {P_eff_xy:.3f}")
print(f"minority coefficient C in A = C kx^2 ky^2: {C:.3f} (k times cell)")
for m in ratio:
    print(f"N={m} s-passing: G_AP/G_P {ratio[m]:.3e}, thick-barrier law {law[m]:.3e}")
print(f"exponent of G_AP/G_P in N+1, from N=100 to 200: {exponent:.3f}")
print(f"xy-passing TMR: N=200 {thick_xy:.3f}, thick-barrier limit {limit_xy:.3f}")
print("all tests passed")
```

Output:

```
z-uniform barrier: height 4.0 eV, cell 3.0 angstrom
kappa Delta1: flat 1.025, corrugated 0.897 1/angstrom
kappa Delta5: flat 2.332, corrugated 2.301 1/angstrom
kappa Delta2: flat 2.332, corrugated 2.327 1/angstrom
kappa Delta2': flat 3.134, corrugated 3.127 1/angstrom
kappa Delta1': flat 4.794, corrugated 4.793 1/angstrom
corrugation amplitude w1 = 4.0 eV
layer-to-layer hopping s, xy: 1.0, 0.4 eV
in-plane hopping s, xy: 1.0, 0.1 eV
mixing v: 1.0 eV; layer spacing 2.0 angstrom
site energies s, xy, majority: 4.5, -0.2 eV
site energies s, xy, minority: 6.5, 0.6 eV
site energies s, xy, control minority: 5.0, 0.6 eV
site energies s, xy, s-passing barrier: 7.0, 3.0 eV
site energies s, xy, xy-passing barrier: 12.0, 1.6 eV
DOS majority 0.474, minority 0.528 states/eV/cell
DOS polarization P = -0.054; Julliere TMR = 0.00594 (ratio)
s-passing barrier, k=0: q_s 0.962, q_xy 1.847 per layer
  the same as kappa: 0.481, 0.924 1/angstrom
xy-passing barrier, k=0: q_s 2.063, q_xy 0.962 per layer
k=0, s-passing, N=8: T majority-majority 6.159e-07
k=0, s-passing, N=8: T majority-minority 2.978e-13
N=4 s-passing: G_P 4.161e-05, G_AP 1.321e-06 e^2/h per cell, TMR 30.51
N=6 s-passing: G_P 5.567e-07, G_AP 5.866e-09 e^2/h per cell, TMR 93.9
N=8 s-passing: G_P 8.484e-09, G_AP 5.623e-11 e^2/h per cell, TMR 149.9
N=10 s-passing: G_P 1.394e-10, G_AP 6.354e-13 e^2/h per cell, TMR 218.3
N=4 xy-passing: G_P 2.602e-04, G_AP 2.076e-04 e^2/h per cell, TMR 0.254
N=6 xy-passing: G_P 3.050e-06, G_AP 2.332e-06 e^2/h per cell, TMR 0.308
N=8 xy-passing: G_P 4.317e-08, G_AP 3.192e-08 e^2/h per cell, TMR 0.353
N=10 xy-passing: G_P 6.842e-10, G_AP 4.947e-10 e^2/h per cell, TMR 0.383
control, N=8 s-passing: P -0.061, TMR 0.008
A at k=0, s channel: majority 4.535, minority 0.000
A at k=0, xy channel: majority 1.721, minority 4.535
effective polarization: s 1.000, xy -0.450
minority coefficient C in A = C kx^2 ky^2: 3.708 (k times cell)
N=100 s-passing: G_AP/G_P 5.106e-05, thick-barrier law 5.010e-05
N=200 s-passing: G_AP/G_P 1.278e-05, thick-barrier law 1.265e-05
exponent of G_AP/G_P in N+1, from N=100 to 200: -2.013
xy-passing TMR: N=200 0.501, thick-barrier limit 0.507
all tests passed
```
